**Flat drop response of two coupled resonators: numerical tests**

The program tests the drop fraction \(T=4g^2m^2/[(g^2+m^2-d^2)^2+4g^2d^2]\), where \(g\) is the external amplitude decay rate of each resonator, \(m\) is half the mode splitting of the closed pair and \(d\) is the detuning. Symbolic algebra asserts the response, the power balance and the uniqueness of the flat condition, which is \(m=g\) without internal loss. An independent solution of the coupler equations of two rings checks the response, the width \(2\sqrt2\,g\), the stored power and the effects of loss and mismatch. For the silicon example the width is 0.432 nm, and the two-mode formula differs from the ring circuit by at most \(4.6\times10^{-4}\) in dropped fraction for \(|d|\le4g\). This difference falls fourfold when the rates are halved, as expected for a second-order correction. With the rough inputs used, a ring mismatch of 0.2 nm is the largest static departure and lowers the central drop to 0.68.

## Program and output

```python
"""Drop response of two identical coupled resonators, one external port each.

Result under test (hbar = 1, rates are energies):
  T(d) = 4 g^2 m^2 / ((g^2 + m^2 - d^2)^2 + 4 g^2 d^2)
  g = external amplitude decay rate of each resonator
  m = mutual coupling rate (half the splitting of the closed pair)
  d = detuning from the common resonance
T is maximally flat at d = 0 when m = g, with full half-power width 2 sqrt(2) g.
The reference is a two-ring circuit solved from its coupler equations.
For rings: x = g * round-trip time, y = m * round-trip time.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def drop_formula(d, g, m):
    return 4*g**2*m**2 / ((g**2 + m**2 - d**2)**2 + 4*g**2*d**2)


def mode_drop_amplitude(d, g, m):
    """Drop amplitude from a direct solution of the two mode equations."""
    matrix = np.array([[g - 1j*d, 1j*m], [1j*m, g - 1j*d]])
    return np.sqrt(2*g)*np.linalg.solve(matrix, [np.sqrt(2*g), 0])[1]


def ring_circuit(x, y, phase1, phase2=None):
    """Solve the fields in two rings; return drop, through, stored power.

    Bus couplers transmit exp(-x) in amplitude; the mutual coupler
    transfers sin(y). An imaginary part of a phase represents loss.
    """
    phase2 = phase1 if phase2 is None else phase2
    t, km, tm = np.exp(-x), np.sin(y), np.cos(y)
    k = np.sqrt(1 - t**2)
    z1, z2 = np.exp(1j*phase1), np.exp(1j*phase2)
    cross = 1j*km*np.exp(0.5j*(phase1 + phase2))
    # unknowns: field after and before the bus coupler, ring 1 then ring 2
    matrix = np.array([[1, -t, 0, 0],
                       [-z1*tm, 1, -cross, 0],
                       [0, 0, 1, -t],
                       [-cross, 0, -z2*tm, 1]], dtype=complex)
    after1, before1, after2, before2 = np.linalg.solve(
        matrix, np.array([1j*k, 0, 0, 0]))
    stored = 0.5*(abs(after1)**2 + abs(before1)**2)
    return abs(1j*k*before2)**2, abs(t + 1j*k*before1)**2, stored


# ---- symbolic: response, power balance, uniqueness of the flat condition
g_s, G_s, m_s = sp.symbols("g G m", positive=True)   # G = total decay rate
d_s = sp.symbols("d", real=True)
mat = sp.Matrix([[G_s - sp.I*d_s, sp.I*m_s], [sp.I*m_s, G_s - sp.I*d_s]])
det = sp.expand(mat.det())
numer = mat.adjugate()*sp.Matrix([2*g_s, 0])   # both port factors included


def square(expr):
    expr = sp.expand(expr)
    return sp.expand(expr*sp.conjugate(expr))


T_s = square(numer[1])/square(det)
lossless = T_s.subs(G_s, g_s)
assert sp.simplify(lossless - drop_formula(d_s, g_s, m_s)) == 0
balance = square(det - numer[0]) + square(numer[1]) - square(det)
assert sp.expand(balance.subs(G_s, g_s)) == 0
curvature = sp.factor(sp.diff(T_s, d_s, 2).subs(d_s, 0))
assert sp.solve(sp.numer(curvature), m_s) == [G_s]
flat = sp.simplify(lossless.subs(m_s, g_s))
derivs = [sp.simplify(sp.diff(flat, d_s, n).subs(d_s, 0)) for n in (1, 2, 3, 4)]
assert derivs[:3] == [0, 0, 0]
assert sp.simplify(derivs[3] + 6/g_s**4) == 0

# ---- worked example: silicon rings, rough typical values
wavelength = 1550.0        # nm
radius = 5000.0            # nm
group_index = 4.2
bus_power_coupling = 0.10
hbar_c = const.hbar*const.c/const.e*1e9      # eV nm
photon = 2*np.pi*hbar_c/wavelength           # eV
length = 2*np.pi*radius                      # nm
inv_trip = hbar_c/(group_index*length)       # hbar / round-trip time, eV
x = -0.5*np.log(1 - bus_power_coupling)
g = x*inv_trip
m = g
y = m/inv_trip
nm_per_ev = wavelength/photon
width = 2*np.sqrt(2)*g

# decay and splitting from one round trip of the undriven ring pair
trip = np.exp(-x)*np.array([[np.cos(y), 1j*np.sin(y)],
                            [1j*np.sin(y), np.cos(y)]])
poles = np.log(np.linalg.eigvals(trip))*inv_trip
assert np.allclose(poles.real, -g, rtol=1e-9)
assert np.allclose(np.sort(poles.imag), [-m, m], rtol=1e-9)


def worst_error(xx):
    grid = np.linspace(-4, 4, 161)
    return max(abs(ring_circuit(xx, xx, u*xx)[0] - drop_formula(u, 1, 1))
               for u in grid)


err, err_half = worst_error(x), worst_error(x/2)
assert err < 1e-3
assert 3.8 < err/err_half < 4.2      # leading error is quadratic in x
for u in (0.0, 0.7, 1.9):
    drop, through, _ = ring_circuit(x, 1.4*x, u*x)
    assert abs(drop + through - 1) < 1e-10
    closed = (np.sinh(x)*np.sin(1.4*x)
              / abs(np.cosh(x - 1j*u*x) - np.cos(1.4*x)))**2
    assert abs(drop - closed) < 1e-10

half_phase = brentq(lambda p: ring_circuit(x, y, p)[0] - 0.5, 0.5*x, 3*x)
ring_width = 2*half_phase*inv_trip
assert abs(ring_width/width - 1) < 3e-3


def ring_curvature(yy):
    h = 0.05*x
    f0, f1, f2 = [ring_circuit(x, yy, n*h)[0] for n in (0, 1, 2)]
    return (-2*f2 + 32*f1 - 30*f0)/(12*0.05**2)


y_flat = brentq(ring_curvature, 0.8*x, 1.2*x, xtol=1e-13)
assert abs(y_flat/np.arcsin(np.tanh(x)) - 1) < 1e-6
assert abs((1 - y_flat/x)/(x**2/6) - 1) < 0.02

# strong and weak coupling, found by search on the solved mode equations
peak = minimize_scalar(lambda u: -abs(mode_drop_amplitude(u, 1, 2))**2,
                       bounds=(0.5, 3), method="bounded",
                       options={"xatol": 1e-9})
assert abs(peak.x - np.sqrt(3)) < 1e-5 and abs(peak.fun + 1) < 1e-9
scan = [abs(mode_drop_amplitude(u, 1, 0.5))**2 for u in np.linspace(-4, 4, 801)]
assert np.argmax(scan) == 400
assert abs(scan[400] - (2*0.5/(1 + 0.25))**2) < 1e-12

# rejection beside the passband; single add-drop ring of equal width
offset_nm = 0.8
offset = offset_nm/nm_per_ev
reject = ring_circuit(x, y, offset/inv_trip)[0]
assert abs(reject/drop_formula(offset, g, m) - 1) < 0.03
t_single = np.exp(-x/np.sqrt(2))
single = abs((1 - t_single**2)
             / (1 - t_single**2*np.exp(1j*offset/inv_trip)))**2
assert abs(single*(1 + (2*offset/width)**2) - 1) < 0.03

# ---- neglected effects, from rough typical inputs
loss_db_cm = 3.0
alpha = loss_db_cm*np.log(10)/10*100             # power loss, 1/m
trip_loss = alpha*length*1e-9
gi = 0.5*trip_loss*inv_trip
lossy_peak = 4*g**2*m**2/((g + gi)**2 + m**2)**2
assert abs(ring_circuit(x, y, 0.5j*trip_loss)[0] - lossy_peak) < 1e-3

mismatch_nm = 0.2
q = 0.5*mismatch_nm/nm_per_ev
mismatch_drop = 4*g**2*m**2/(g**2 + m**2 + q**2)**2
assert abs(ring_circuit(x, y, q/inv_trip, -q/inv_trip)[0]
           - mismatch_drop) < 2e-3

dn_dt = 1.8e-4                                   # 1/K
drift = wavelength*dn_dt/group_index             # nm/K, effective index assumed to change as much as silicon's

split_nm = 0.04
rho = 0.5*split_nm/nm_per_ev


def backscatter(phase):
    """Two forward and two backward modes; phase is that of ring 2."""
    r2 = rho*np.exp(1j*phase)
    h = np.array([[0, m, rho, 0], [m, 0, 0, r2],
                  [rho, 0, 0, m], [0, np.conj(r2), m, 0]])
    a = np.linalg.solve(g*np.eye(4) + 1j*h, [2*g, 0, 0, 0])
    return a[1], a[2]


average = 0.5*(mode_drop_amplitude(rho, g, m) + mode_drop_amplitude(-rho, g, m))
assert abs(backscatter(0)[0] - average) < 1e-10
back = np.array([np.abs(backscatter(p))**2
                 for p in np.linspace(0, 2*np.pi, 181)])
back_drop, back_reflect = back[:, 0].min(), back[:, 1].max()

power_mw = 0.1
buildup = 1/(2*x)
assert abs(ring_circuit(x, y, 0)[2]/buildup - 1) < 0.01
circulating = power_mw*buildup                   # mW
mode_area = 0.1e-12                              # m^2
intensity = circulating*1e-3/mode_area           # W/m^2
n2, beta = 5e-18, 7e-12                          # m^2/W, m/W
kerr_nm = wavelength*n2*intensity/group_index
tpa_ratio = beta*intensity/alpha
thermal_resistance = 30.0                        # K/mW
heating = circulating*trip_loss*thermal_resistance
heat_nm = heating*drift

# ---- printed numbers
print(f"wavelength: {wavelength:.0f} nm; photon energy: {photon:.5f} eV")
print(f"ring radius: {radius:.0f} nm; group index: {group_index}")
print(f"bus power coupling: {bus_power_coupling:.2f}")
print(f"ring circumference: {length:.1f} nm")
print(f"hbar / round-trip time: {inv_trip:.4e} eV")
print(f"free spectral range: {2*np.pi*inv_trip:.4e} eV")
print(f"x = decay rate times round-trip time: {x:.5f}")
print(f"external amplitude decay rate g = coupling m: {g:.4e} eV")
print(f"mutual power coupling sin(y)^2: {np.sin(y)**2:.5f}")
print(f"full half-power width, formula: {width:.4e} eV")
print(f"  same width in wavelength: {width*nm_per_ev:.4f} nm")
print(f"full half-power width, ring circuit: {ring_width:.4e} eV")
print("drop fraction at m = g: d/g, formula, ring circuit")
for u in (0, 0.5, 1, np.sqrt(2), 2, 4):
    print(f"  {u:.4f}  {drop_formula(u, 1, 1):.5f}"
          f"  {ring_circuit(x, y, u*x)[0]:.5f}")
print(f"largest formula error for |d| <= 4g: {err:.2e}")
print(f"  its ratio when x is halved: {err/err_half:.3f}")
print(f"exact flat m/g for these rings: {y_flat/x:.6f}")
print("drop fraction at d = 0 for m/g = 0.5, 1, 2: "
      + ", ".join(f"{abs(mode_drop_amplitude(0, 1, r))**2:.4f}"
                  for r in (0.5, 1, 2)))
print(f"side peak for m/g = 2: d/g = {peak.x:.4f}, height {-peak.fun:.4f}")
print(f"offset for rejection: {offset_nm} nm")
print(f"  two rings: {10*np.log10(reject):.2f} dB")
print(f"  one ring of equal width: {10*np.log10(single):.2f} dB")
print("neglected effects (rough inputs):")
print(f"propagation loss: {loss_db_cm} dB/cm")
print(f"  internal amplitude decay rate: {gi:.3e} eV")
print(f"  central drop fraction: {lossy_peak:.4f}")
print(f"  flat coupling with this loss: {g + gi:.4e} eV")
print(f"ring-to-ring resonance mismatch: {mismatch_nm} nm")
print(f"  central drop fraction: {mismatch_drop:.4f}")
print(f"  ring temperature difference to cancel it: {mismatch_nm/drift:.2f} K")
print(f"thermo-optic coefficient: {dn_dt:.1e} 1/K")
print(f"  common drift: {drift:.4f} nm/K")
print(f"  change that moves filter by its width: {width*nm_per_ev/drift:.2f} K")
print(f"backscatter splitting in each ring: {split_nm} nm")
print(f"  lowest central drop fraction: {back_drop:.4f}")
print(f"  largest central reflected fraction: {back_reflect:.4f}")
print(f"input power: {power_mw} mW; circulating: {circulating:.3f} mW")
print(f"mode area: {mode_area*1e18:.1e} nm^2")
print(f"Kerr index: {n2:.1e} m^2/W; Kerr shift: {kerr_nm:.2e} nm")
print(f"two-photon coefficient: {beta:.1e} m/W")
print(f"  two-photon / linear loss: {tpa_ratio:.2e}")
print(f"thermal resistance: {thermal_resistance:.0f} K/mW")
print(f"  self-heating if all loss is absorbed: {heating:.4f} K")
print(f"  resulting shift: {heat_nm:.5f} nm")
print("all tests passed")
```

It prints:

```
wavelength: 1550 nm; photon energy: 0.79990 eV
ring radius: 5000 nm; group index: 4.2
bus power coupling: 0.10
ring circumference: 31415.9 nm
hbar / round-trip time: 1.4955e-03 eV
free spectral range: 9.3965e-03 eV
x = decay rate times round-trip time: 0.05268
external amplitude decay rate g = coupling m: 7.8783e-05 eV
mutual power coupling sin(y)^2: 0.00277
full half-power width, formula: 2.2283e-04 eV
  same width in wavelength: 0.4318 nm
full half-power width, ring circuit: 2.2294e-04 eV
drop fraction at m = g: d/g, formula, ring circuit
  0.0000  1.00000  1.00000
  0.5000  0.98462  0.98473
  1.0000  0.80000  0.80037
  1.4142  0.50000  0.50046
  2.0000  0.20000  0.20037
  4.0000  0.01538  0.01550
largest formula error for |d| <= 4g: 4.63e-04
  its ratio when x is halved: 4.001
exact flat m/g for these rings: 0.999538
drop fraction at d = 0 for m/g = 0.5, 1, 2: 0.6400, 1.0000, 0.6400
side peak for m/g = 2: d/g = 1.7321, height 1.0000
offset for rejection: 0.8 nm
  two rings: -22.72 dB
  one ring of equal width: -11.65 dB
neglected effects (rough inputs):
propagation loss: 3.0 dB/cm
  internal amplitude decay rate: 1.623e-06 eV
  central drop fraction: 0.9596
  flat coupling with this loss: 8.0406e-05 eV
ring-to-ring resonance mismatch: 0.2 nm
  central drop fraction: 0.6779
  ring temperature difference to cancel it: 3.01 K
thermo-optic coefficient: 1.8e-04 1/K
  common drift: 0.0664 nm/K
  change that moves filter by its width: 6.50 K
backscatter splitting in each ring: 0.04 nm
  lowest central drop fraction: 0.9828
  largest central reflected fraction: 0.0169
input power: 0.1 mW; circulating: 0.949 mW
mode area: 1.0e+05 nm^2
Kerr index: 5.0e-18 m^2/W; Kerr shift: 1.75e-05 nm
two-photon coefficient: 7.0e-12 m/W
  two-photon / linear loss: 9.62e-04
thermal resistance: 30 K/mW
  self-heating if all loss is absorbed: 0.0618 K
  resulting shift: 0.00410 nm
all tests passed
```
